# One arsenic chemical potential from As2 and As4 references

**Q.** I am modelling a GaAs surface annealed at 900 K under 0.1 Torr of arsenic vapour. Measuring energies from free As atoms at rest, I find $-3.481$ eV per atom from half the As2 chemical potential and $-3.551$ eV from one quarter of the As4 value. So there are two arsenic chemical potentials, and I must choose the one my surface sees.

**A.** What pressure did you put into each?

**Q.** The total absolute pressure, 0.1 Torr, both times.

**A.** Then you described two different vapours, one of pure As2 and one of pure As4. In a mixture of ideal gases, each molecular potential takes its own partial pressure. Suppose the vapour has one temperature and its molecules can interconvert through $2\,\mathrm{As_2}\rightleftharpoons\mathrm{As_4}$. Let $n_2,n_4$ be the numbers of molecules and $\mu_2,\mu_4$ their potentials. At fixed temperature $T$ and total pressure $p$,

$$dG=\mu_2\,dn_2+\mu_4\,dn_4 .$$

Forming $d\xi$ tetramers uses $2\,d\xi$ dimers, so $dn_2=-2d\xi$, $dn_4=d\xi$ and

$$\frac{dG}{d\xi}=\mu_4-2\mu_2 .$$

Each potential contains the logarithm of its partial pressure and falls without limit as that species vanishes. The minimum of $G$ therefore lies at a composition containing both, where the derivative is zero. Dividing $\mu_4=2\mu_2$ by four gives

$$\frac{\mu_2}{2}=\frac{\mu_4}{4}\equiv\mu_{\rm As}.$$

This is the cost per atom of adding arsenic to the relaxed vapour, in either molecular form.

**Q.** Can you get the partial pressures without assuming that my two numbers agree?

**A.** They follow from molecular data and the minimum of $G$. I use atomic units in the algebra, with $k$ for Boltzmann's constant. Let $z_i$ be the partition function of one molecule per unit volume, including its energy. For $n_i$ ideal molecules in volume $V$, $F_i=-kT\ln[(Vz_i)^{n_i}/n_i!]$. Differentiating with $\ln n!\simeq n\ln n-n$ and using $p_i=n_ikT/V$ gives

$$\mu_i=-kT\ln\frac{Vz_i}{n_i}=kT\ln\frac{p_i}{kTz_i}.$$

Putting this into $2\mu_2=\mu_4$ and exponentiating,

$$\left(\frac{p_2}{kTz_2}\right)^2=\frac{p_4}{kTz_4}
\quad\Rightarrow\quad
\frac{p_2^2}{p_4}=K,\qquad K=\frac{kTz_2^2}{z_4}.$$

**Q.** What goes into $z_i$?

**A.** For molecular mass $M_i$ and well-bottom energy $E_i$,

$$z_i=\left(\frac{M_ikT}{2\pi}\right)^{3/2}r_i\,v_i\,e^{-E_i/kT},\qquad
v_i=\prod_j\frac{1}{2\sinh(\omega_j/2kT)} .$$

The factor $v_i$ is the sum over harmonic levels, zero-point energy included. The rotational factor $r_i$ is classical. Let $m$ be the atomic mass and $b_2,b_4$ the bond lengths.

- The dimer has moment of inertia $I=mb_2^2/2$. Integrating its levels gives $2IkT$, and division by its symmetry number 2 gives $r_2=mb_2^2kT/2$.
- In the tetrahedron each atom lies at squared distance $3b_4^2/8$ from the centre, so $I=\tfrac23\cdot4m\cdot\tfrac38b_4^2=mb_4^2$. Levels $J(J+1)/2I$ with degeneracy $(2J+1)^2$ integrate to $\sqrt\pi(2IkT)^{3/2}$. With 12 proper rotations, $r_4=\sqrt\pi(2mb_4^2kT)^{3/2}/12$.

Both electronic ground states are taken as nondegenerate. Nuclear-spin factors, equal for every atom, cancel. In $z_2^2/z_4$ the translational factors give $(mkT/2\pi)^{3/2}$, because $2^3/4^{3/2}=1$. The rotational ratio is

$$\frac{r_2^2}{r_4}=\frac{3b_2^4\sqrt{mkT}}{2\sqrt{2\pi}\,b_4^3}.$$

Multiplying the two, and defining $D=2E_2-E_4$,

$$K=kT\,\frac{3b_2^4(mkT)^2}{8\pi^2b_4^3}\,\frac{v_2^2}{v_4}\,e^{-D/kT}.$$

My inputs are rough typical values: $m=74.92$ atomic mass units, bonds of 0.21 and 0.24 nm, $E_2=-4.0$ eV and $E_4=-10.4$ eV. The dimer vibration is 0.053 eV; the tetramer has one of 0.042, two of 0.025 and three of 0.031 eV. Thus $D=-8.0+10.4=2.4$ eV. At 900 K, $kT=0.07756$ eV and $K=0.00270$ Torr.

Since $p_4=p-p_2$, mass action reads $p_2^2+Kp_2-Kp=0$. Its positive root is

$$p_2=\frac{-K+\sqrt{K^2+4Kp}}{2}
=\frac{-0.0027+0.0330}{2}\simeq0.0151\ \text{Torr},$$

leaving $p_4\simeq0.0849$ Torr. Free As atoms are left out; with these inputs they would make up about $2\times10^{-7}$ of the pressure. Now correct your two values:

$$\begin{aligned}
\frac{\mu_2}{2}&=-3.4806+\frac{0.07756}{2}\ln\frac{0.01513}{0.1}=-3.5538\ \text{eV},\\
\frac{\mu_4}{4}&=-3.5506+\frac{0.07756}{4}\ln\frac{0.08487}{0.1}=-3.5538\ \text{eV}.
\end{aligned}$$

Both original values were too high, because each partial pressure is below the total. When $K\gg p$, $p_2\to p$ and your dimer value becomes right. When $K\ll p$, $p_4\to p$ and your tetramer value does.

**Q.** You imposed $2\mu_2=\mu_4$ to find those pressures. Could I see the equality emerge from counting molecules?

**A.** Put $N$ atoms in a fixed volume and sum over every way of dividing them into dimers and tetramers. With $q_i=Vz_i$,

$$Z_N=\sum_{2n_2+4n_4=N}\frac{q_2^{n_2}q_4^{n_4}}{n_2!\,n_4!}.$$

To average $n_2$, use $n_2/n_2!=1/(n_2-1)!$ and take out one factor $q_2$. The remaining sum has two fewer atoms. For $n_4$ it has four fewer:

$$\langle n_2\rangle=q_2\frac{Z_{N-2}}{Z_N},\qquad
\langle n_4\rangle=q_4\frac{Z_{N-4}}{Z_N}.$$

With $F_N=-kT\ln Z_N$, the potentials per atom become

$$-\frac{kT}{2}\ln\frac{q_2}{\langle n_2\rangle}=\frac{F_N-F_{N-2}}{2},\qquad
-\frac{kT}{4}\ln\frac{q_4}{\langle n_4\rangle}=\frac{F_N-F_{N-4}}{4}.$$

They are two finite-difference slopes of one free energy. When dimers and tetramers are both numerous, $F_N$ is smooth in $N$ and a backward difference of step $h$ is $F'-hF''/2$, so the first exceeds the second by $F''=d\mu_{\rm As}/dN$. At fixed volume, $n_2\propto e^{2\mu_{\rm As}/kT}$ and $n_4\propto e^{4\mu_{\rm As}/kT}$. Differentiating $N=2n_2+4n_4$ gives

$$F''=\frac{kT}{4n_2+16n_4}.$$

At fixed density this falls as $1/N$. Direct summation at the example's density gives a gap of $5.05\times10^{-5}$ eV for 400 atoms and $5.05\times10^{-7}$ eV for 40,000. With only one or two dimers on average the smooth estimate fails: 40 atoms give $-2.2\times10^{-3}$ eV and 42 atoms $+2.7\times10^{-3}$ eV, the sign depending on whether $N$ is divisible by four. A vapour large enough to hold many molecules of each kind has one value.

**Q.** Yet my phase diagram still changes with the reference. With $E_2/2$ as zero the potential is $-1.554$ eV; with $E_4/4$ it is $-0.954$ eV.

**A.** Those are two labels for one point:

$$\left(\mu_{\rm As}-\frac{E_4}{4}\right)-\left(\mu_{\rm As}-\frac{E_2}{2}\right)
=\frac{2E_2-E_4}{4}=\frac D4=0.6\ \text{eV}.$$

The surface energies must be expressed on the same axis. Take two terminations with equal Ga content, one carrying $\theta$ extra As atoms per cell of area $A$. Each surface energy subtracts the cost of the atoms taken from the reservoirs. The Ga terms cancel, leaving

$$\gamma_{\rm rich}-\gamma_{\rm poor}=\frac{\theta(e+f_{\rm vib}-\mu_{\rm As})}{A}.$$

Here $e$ is the energy change per extra atom, and $f_{\rm vib}=3kT\ln[2\sinh(\omega_s/2kT)]$ describes its three vibrations. I choose $e=-3.25$ eV, $\omega_s=0.025$ eV, $\theta=0.5$ and $A=0.16$ nm². At 900 K, $f_{\rm vib}=-0.2624$ eV, and therefore

$$\gamma_{\rm rich}-\gamma_{\rm poor}
=\frac{0.5(-3.5124+3.5538)}{0.16}=0.129\ \text{eV/nm}^2.$$

The poor termination is favoured. Changing the reference subtracts the same constant from $e$ and $\mu_{\rm As}$, so their difference stays put. Your uncorrected dimer value would instead give $0.5(-3.5124+3.4806)/0.16\simeq-0.10$ eV/nm² and select the wrong termination.

**Q.** How much does that matter for an anneal temperature?

**A.** Hold the total pressure at 0.1 Torr and solve $\mu_{\rm As}(T)=e+f_{\rm vib}(T)$ numerically. Both molecular routes give 846 K when the composition is equilibrated at each temperature. Assigning all the pressure to As2 gives 925 K; assigning it all to As4 gives 847 K. The latter is close because As4 dominates near the crossing, so its pressure correction is small.

**Q.** Could the vapour ever give two values?

**A.** Yes, if interconversion is frozen. Subtracting the ideal-gas expressions without setting them equal,

$$\frac{\mu_2}{2}-\frac{\mu_4}{4}
=\frac{kT}{4}\ln\frac{p_2^2z_4}{p_4kTz_2^2}
=\frac{kT}{4}\ln\frac{p_2^2}{p_4K}.$$

Take $10^{-5}$ Torr, 1% As2 and 99% As4, held at 900 K. The gap is

$$0.01939\ln\frac{(10^{-7})^2}{(9.9\times10^{-6})(0.0027)}\simeq-0.287\ \text{eV}.$$

The values are $-4.016$ eV from As2 and $-3.729$ eV from As4. Relaxation at the same temperature and total pressure turns As4 into As2, raising the first and lowering the second until they meet at $-3.838$ eV. Before that, the vapour has no single $\mu_{\rm As}$, and surface kinetics matter. A molecular beam is not a thermal gas at the substrate temperature, so this case gives only a formal measure of the imbalance.

**Q.** Suppose the vapour is equilibrated, but I combine measured partial pressures with calculated energies and the values still disagree?

**A.** Then the energies may be inconsistent with the pressures. Raise $E_4$ by 0.10 eV while keeping the old pressures: $\mu_4/4$ rises by $0.10/4=0.025$ eV, and $\mu_2/2$ does not move. Recomputing the composition with the altered energy closes the gap, but the common potential has shifted by 0.022 eV, which moves the crossing from 846 to 876 K. Agreement between the two routes shows consistency, not accurate energies.

**Q.** How far can I carry these numbers to a real GaAs anneal?

**A.** The vapour model represents a hydrogen-free, hot-wall vessel whose walls equilibrate the molecules. Its pressure is far above the roughly $10^{-6}$ to $10^{-5}$ Torr of molecular-beam work. Taking solid arsenic's vapour pressure as roughly 760 Torr near 900 K, the example lies $(kT/4)\ln(0.0849/760)=-0.18$ eV from the solid-arsenic limit. That is inside the GaAs stability range. Its Ga-rich end is often quoted near $-0.7$ eV, close to the low-temperature formation enthalpy; at 900 K, against liquid gallium, it lies roughly between $-0.5$ and $-0.7$ eV depending on the data used. A cold-wall reactor can break the equilibration assumption. The 0.29 eV gap above belongs to $10^{-5}$ Torr; the same frozen 1% of As2 at 0.1 Torr and 900 K gives 0.11 eV. Almost all of that gap lies in the dimer value, since the tetramer value can exceed the equilibrated one by at most $(kT/4)\ln(0.1/0.0849)=0.003$ eV.

The surface parameters are not a computed GaAs reconstruction. Making $\omega_s$ 20% stiffer moves the crossing from 846 to 794 K. Disorder can also spread the crossing over a range of temperatures. If the extra atoms occupy independent sites, the empty and filled weights are 1 and $e^{-(e+f_{\rm vib}-\mu_{\rm As})/kT}$, so the filled fraction is

$$\frac{1}{1+e^{(e+f_{\rm vib}-\mu_{\rm As})/kT}}.$$

It falls from 90% at 672 K to 10% at 1076 K, with 846 K marking half filling. This width depends on filling one atom at a time: if the atoms bind in independent pairs, the exponent doubles and the range narrows to 749 to 961 K about the same midpoint. The equality of the molecular routes survives these changes; a sharp transition at 846 K need not.
